# Spin injection into graphene and the Fert–Jaffrès window of contact resistance

A ferromagnetic metal whose two spin channels differ in resistivity by a factor of three is placed directly on a graphene strip. In the model worked out below, the current entering the graphene has a spin polarization of $5.6\times10^{-6}$. A spin-selective tunnel barrier with resistance parameter $R_b=7.7$ kΩ, defined below, raises it to 0.25 for a single contact on a long strip. With two such contacts, reversing one magnetization changes the device resistance by 12.9 %. Raising $R_b$ to 1 MΩ polarizes the current still better, to 0.40, yet the resistance change falls to 0.66 %. Both the collapse without a barrier and the loss behind too strong a barrier follow from the two-current model.

## The model

Let $I_+$ and $I_-$ be the currents carried by majority and minority spins along $x$, with $I=I_++I_-$ and $I_s=I_+-I_-$, so that $I_\pm=(I\pm I_s)/2$. Each spin has an electrochemical potential $V_\pm$, expressed in volts so that conventional current flows towards lower $V$. The spin accumulation is $\Delta=V_+-V_-$. Magnetizations are collinear, transport is diffusive, and the response is linear.

In each material the resistance per unit length of spin $\pm$ is $2\rho(1\mp\beta)$, and a conductance $G$ per unit length connects the channels through spin flips:

$$V_\pm'=-2\rho(1\mp\beta)I_\pm,\qquad I_\pm'=\mp G\Delta. \tag{1}$$

The nonmagnetic channel N has $\beta=0$. A contact has resistances $2R_b(1\mp\gamma)$ and flips no spins, so $I_s$ is continuous through it. Its two channels in parallel have the resistance $R_b(1-\gamma^2)$, somewhat less than the parameter $R_b$.

Subtracting the two Ohm's laws gives

$$-\Delta'=\rho[(1-\beta)(I+I_s)-(1+\beta)(I-I_s)]=2\rho(I_s-\beta I). \tag{2}$$

The second law in (1) gives $I_s'=-2G\Delta$. Since $I$ is constant, differentiating (2) yields

$$\Delta''=-2\rho I_s'=4\rho G\Delta=\frac{\Delta}{l^2},\qquad l^2=\frac1{4\rho G}. \tag{3}$$

The product $\rho l$ is a spin resistance, called $R_F$ in the ferromagnet F and $R_N$ in the channel. If $\rho_F$ is the ordinary resistivity of F and $A$ the contact area, the parallel sum of the two channels is $\rho(1-\beta^2)=\rho_F/A$. For a channel of sheet resistance $R_\square$ and width $W$, $\rho=R_\square/W$. Hence

$$R_F=\frac{\rho_Fl_F}{(1-\beta^2)A},\qquad R_N=\frac{R_\square l}{W}.$$

## First derivation: matching potentials

Let F fill $x<0$ and be thicker than several $l_F$. Its accumulation decays into the metal as $\Delta=\Delta_Fe^{x/l_F}$. Putting $\Delta'(0)=\Delta_F/l_F$ in (2) gives

$$\Delta_F=2R_F(\beta I-I_s).$$

On the other side, write the channel's response as $\Delta_N=2ZI_s$, where $Z$ is its spin load. Across the contact, $\Delta$ drops by the difference of the two voltage drops:

$$\Delta_F-\Delta_N=R_b[(1-\gamma)(I+I_s)-(1+\gamma)(I-I_s)]=2R_b(I_s-\gamma I).$$

Inserting both accumulations and collecting $I_s$ gives

$$p\equiv\frac{I_s}{I}=\frac{S}{C+Z},\qquad S=\beta R_F+\gamma R_b,\quad C=R_F+R_b. \tag{4}$$

For one contact on a long channel, $\Delta=\Delta_Ne^{-x/l}$. Equation (2) with $\beta=0$ then gives $I_s=\Delta_N/(2R_N)$, so $Z=R_N$ and the injection efficiency is

$$P=\frac{\beta R_F+\gamma R_b}{R_F+R_N+R_b}. \tag{5}$$

Without a barrier, and with $R_F\ll R_N$, this is $P\simeq\beta R_F/R_N$: the conductivity mismatch. A finite $I_s$ requires an accumulation $2R_NI_s$ in the channel, and the metal can supply at most $2R_F\beta I$. Mismatch does not suppress injection from every ferromagnet. At fixed $\rho_F$ and $l_F$, $R_F$ grows as $1/(1-\beta^2)$, so a sufficiently complete half metal escapes. A tunnel barrier with $R_b\gg R_F$ gives $P\simeq\gamma R_b/(R_N+R_b)$, which tends to $\gamma$ once $R_b\gg R_N$.

Now place identical contacts at both ends of a channel of length $L$. Let $\lambda=L/l$, $h=\lambda/2$, and measure $u=(x-L/2)/l$ from the middle. Reflecting a device with parallel magnetizations reverses the current, and changing the sign of all voltages restores it. Therefore $I_s$ is even and $\Delta$ odd. For antiparallel magnetizations the spin labels must also be exchanged, so $I_s$ is odd and $\Delta$ even. With $I_s=-\Delta'/(2\rho)$:

- Parallel: $\Delta=-a\sinh u$ and $I_s=a\cosh u/(2R_N)$. At $u=-h$ their ratio gives $Z_P=R_N\tanh h$.
- Antiparallel: $\Delta=a\cosh u$ and $I_s=-a\sinh u/(2R_N)$. At $u=-h$ this gives $Z_{AP}=R_N\coth h$.

The voltage remains. Weighting each potential by its channel's conductance defines $\bar V=(V_++V_-)/2+\beta\Delta/2$. By (1), $\bar V'=-\rho(1-\beta^2)I$, so inside each material $\bar V$ falls as if there were no accumulation. At a contact the plain average drops by

$$\tfrac12R_b[(1-\gamma)(I+I_s)+(1+\gamma)(I-I_s)]=R_b(I-\gamma I_s).$$

The term $\beta\Delta_F/2=\beta R_F(\beta I-I_s)$ is present on the F side and absent in N. The left contact therefore drops

$$\beta R_F(\beta I-I_s)+R_b(I-\gamma I_s)=(\beta^2R_F+R_b)I-SI_s.$$

By symmetry the right contact drops the same amount. Adding the channel resistance $R_\square L/W=R_N\lambda$ and using (4),

$$R=R_N\lambda+2(\beta^2R_F+R_b)-\frac{2S^2}{C+Z}. \tag{6}$$

The bulk resistance of the ferromagnets is left out here and in the numbers below; it cancels from $\Delta R=R_{AP}-R_P$. Subtraction gives

$$\Delta R=\frac{2S^2(Z_{AP}-Z_P)}{(C+Z_P)(C+Z_{AP})}.$$

Here $Z_{AP}-Z_P=2R_N/\sinh\lambda$, $Z_{AP}+Z_P=2R_N\coth\lambda$ and $Z_{AP}Z_P=R_N^2$. Multiplying numerator and denominator by $\sinh\lambda$,

$$\Delta R=\frac{4S^2R_N}{(C^2+R_N^2)\sinh\lambda+2CR_N\cosh\lambda}. \tag{7}$$

## Second derivation: least heat

The same resistance follows from the heat, without matching $\Delta$ at any boundary. The power carried by the two channels changes along $x$ as

$$\frac{d}{dx}\sum_\pm V_\pm I_\pm=-\sum_\pm2\rho(1\mp\beta)I_\pm^2-G\Delta^2.$$

The last term is heat released by spin flips. Far inside the ferromagnets $V_+=V_-$, so the total heat, contacts included, equals $I^2R$.

Express this heat through $I_s$ alone. The Ohmic part is

$$\tfrac{\rho}{2}[(1-\beta)(I+I_s)^2+(1+\beta)(I-I_s)^2]=\rho(I^2-2\beta II_s+I_s^2).$$

Since $\Delta=-I_s'/(2G)$, the flip part is $I_s'^2/(4G)=\rho l^2I_s'^2$. The heat per unit length is thus

$$w=\rho\left[(1-\beta^2)I^2+(I_s-\beta I)^2+l^2I_s'^2\right], \tag{8}$$

and the same Ohmic algebra gives $R_b(I^2-2\gamma II_s+I_s^2)$ for a contact.

At fixed $I$, the actual $I_s(x)$ minimizes the total. Setting the variation of (8) to zero gives $I_s-\beta I=l^2I_s''$, which is (2) with $\Delta=-2\rho l^2I_s'$. At a contact, varying the common value of $I_s$ gives $-\Delta_F+\Delta_N+2R_b(I_s-\gamma I)=0$, the required drop in $\Delta$. Because the heat is a positive quadratic form in variations of $I_s$, this stationary point is the minimum.

The minimization can be done in two stages. First hold $I_s=pI$ at the contacts and minimize inside each material:

- In F, $I_s-\beta I=(p-\beta)Ie^{x/l_F}$. The last two terms of (8) are equal and integrate to $R_F(p-\beta)^2I^2$.
- In the channel with parallel magnetizations, $I_s=pI\cosh u/\cosh h$. The spin-dependent heat divided by $I^2$ is
$$\frac{R_Np^2}{\cosh^2h}\int_{-h}^{h}(\cosh^2u+\sinh^2u)\,du=\frac{R_Np^2\sinh2h}{\cosh^2h}=2R_Np^2\tanh h.$$
- With antiparallel magnetizations, $I_s=-pI\sinh u/\sinh h$, and the same integral divided by $\sinh^2h$ gives $2R_Np^2\coth h$.

The loads $Z_P$ and $Z_{AP}$ have reappeared as costs of carrying spin current. Summing all parts, again without the F bulk term,

$$\frac{\text{heat}}{I^2}=R_N\lambda+2\left[\beta^2R_F+R_b-2Sp+(C+Z)p^2\right]. \tag{9}$$

The minimum over $p$ lies at $p=S/(C+Z)$. Its value is (6), and (7) follows. For a single contact the channel cost is $R_Np^2$, and minimizing $R_F(p-\beta)^2+R_b(1-2\gamma p+p^2)+R_Np^2$ returns (5).

This route shows why the antiparallel resistance is higher. The spin current must reverse inside the channel, which requires spin flips, so a given polarization $p$ costs more heat. Since $\coth h>\tanh h$, (9) is larger for every nonzero $p$, and so is its minimum whenever $S\ne0$. The extra heat need not be released by the flips themselves. In a short channel behind tunnel barriers with $R_b\ll R_Nl/L$, $p$ falls far below $\gamma$ to avoid their cost, and the contact heat $R_b(1-2\gamma p+p^2)I^2$ rises instead.

## What each derivation assumes

Both derivations need a well-defined $V_\pm$ for each spin, collinear magnetizations, diffusive motion and conserved spin in the contact. They differ in what survives when these conditions are relaxed.

Matching uses local laws one at a time. It gives the sign and profile of $\Delta$, and it can be extended to laws that are not derivatives of a heat function. Drift is an example: in a strong field, carriers sweep the accumulation along, the decay lengths with and against the drift differ, and (3) acquires a first-derivative term.

The heat argument requires linear, reciprocal resistances and a steady state, and drift removes its basis. In return, any trial $I_s(x)$ gives an upper bound on the resistance. Taking $I_s=0$ in the channel and contacts, for instance, shows that $R\le R_N\lambda+2(\beta^2R_F+R_b)$ for both alignments. The argument is also insensitive to first-order errors in the trial profile.

## The window

Take $R_F\ll R_b$, $x=R_b/R_N$ and a short channel, $\lambda\ll1$. Equations (7) and (6) become

$$\frac{\Delta R}{R_N}\simeq\frac{4\gamma^2x^2}{\lambda(1+x^2)+2x},\qquad \frac{R_P}{R_N}\simeq\lambda+2x-\frac{2\gamma^2x^2}{x+\lambda/2}. \tag{10}$$

Three regimes follow for $\Delta R/R_P$:

- For $x\ll\lambda$, both denominators are governed by $\lambda$, and the ratio is $4\gamma^2(x/\lambda)^2$. The channel resistance, which does not select spin, dominates.
- For $\lambda\ll x\ll1/\lambda$, $\Delta R\simeq2\gamma^2R_b$ and $R_P\simeq2(1-\gamma^2)R_b$. The ratio reaches the plateau $\gamma^2/(1-\gamma^2)$.
- For $x\gg1/\lambda$, $\Delta R$ saturates at $4\gamma^2R_N/\lambda$ while $R_P$ keeps growing. The ratio falls as $2\gamma^2/[(1-\gamma^2)\lambda x]$.

The window is therefore

$$R_N\frac Ll\ll R_b\ll R_N\frac lL, \tag{11}$$

and it is open if $L\ll l$.

The upper edge is a competition of times. Let $\nu$ be the density of states per area for both spins. A uniform accumulation stores the spin charge $e^2\nu LW\Delta/2$, and at fixed charge current the two contacts drain it with spin current $2\times\Delta/(2R_b)$. The dwell time is their quotient, $\tau_n=e^2\nu LWR_b/2$.

Spin relaxation with lifetime $\tau_s$ fixes the flip conductance. Each flip changes the spin difference by two, so $2G\Delta=e^2\nu W\Delta/(2\tau_s)$. Then (3) gives $l^2=\tau_s/(e^2\nu R_\square)=D\tau_s$, with diffusion coefficient $D=1/(e^2\nu R_\square)$. Eliminating $\nu$ yields $\tau_n/\tau_s=\lambda x/2$. Above the window, spins relax before they leave.

To locate the optimum, expand (10) inside the window to first order in $\lambda$:

$$\frac{\Delta R}{R_N}\simeq2\gamma^2x\left(1-\frac{\lambda x}{2}-\frac{\lambda}{2x}\right),\qquad\frac{R_P}{R_N}\simeq2x(1-\gamma^2)+\lambda(1+\gamma^2).$$

The quotient is

$$\frac{\Delta R}{R_P}\simeq\frac{\gamma^2}{1-\gamma^2}\left[1-\frac{\lambda x}{2}-\frac{\lambda}{(1-\gamma^2)x}\right],$$

which is largest at $x=\sqrt{2/(1-\gamma^2)}$.

## A graphene spin valve

Graphene is a gapless semiconductor with linear bands of velocity $v$. Counting two spins and two valleys gives $n=k_F^2/\pi$, hence $E_F=\hbar v\sqrt{\pi n}$ and $\nu=dn/dE=2n/E_F$. Rough typical inputs are $v=10^6$ m/s, $n=10^{12}$ cm⁻², mobility $\mu=5000$ cm²/Vs and $\tau_s=0.5$ ns. They give

$$E_F=117\text{ meV},\quad R_\square=\frac1{ne\mu}=1248\ \Omega,\quad D=\frac{\mu E_F}{2e}=292\text{ cm}^2/\text{s},$$

and $l=\sqrt{D\tau_s}=3.82$ µm. For $W=L=1$ µm, $\lambda=0.262$ and $R_N=1248\times3.82=4.77$ kΩ.

The contacts are 0.1 µm long, so $A=0.1$ µm². The metal has $\rho_F=10$ µΩ cm, $l_F=40$ nm and $\beta=0.5$, giving $R_F=0.053$ Ω. The bare-contact efficiency is $0.5\times0.053/4767=5.6\times10^{-6}$. To reach $R_F=R_N$ with $\rho_F$ and $l_F$ unchanged, $1-\beta^2$ would have to be $8.4\times10^{-6}$.

With $\gamma=0.4$, the edges of (11) are $4.77\times0.262=1.25$ kΩ and $4.77/0.262=18.2$ kΩ, or 125 and 1820 Ω µm². Equations (5)–(7) give the table below. The column $P$ refers to a single contact on a long channel; in the two-contact device (4) gives different values, at 7.69 kΩ $p=0.37$ for parallel and 0.069 for antiparallel magnetizations.

| $R_b$ (kΩ) | $P$ | $\Delta R$ (kΩ) | $R_P$ (kΩ) | $\Delta R/R_P$ |
|---|---|---|---|---|
| 0.1 | 0.008 | 0.0044 | 1.44 | 0.30 % |
| 1.25 | 0.083 | 0.254 | 3.48 | 7.3 % |
| 7.69 | 0.247 | 1.85 | 14.3 | 12.9 % |
| 18.2 | 0.317 | 3.70 | 32.0 | 11.6 % |
| 1000 | 0.398 | 11.1 | 1681 | 0.66 % |

The third row is the maximum, found numerically. It lies at $x=1.61$; the short-channel law gives 1.54. The peak stays below the 19 % plateau because $\lambda$ is not very small. The dwell time there is 0.11 ns, well below the spin lifetime.

Tunnel resistance varies roughly as $e^{2\kappa d}$ with barrier thickness $d$. For a 2 eV barrier, the free-electron mass and no momentum along the barrier, $\kappa=7.25$ nm⁻¹. At fixed $\gamma$ the whole window then spans $\ln(18.2/1.25)/(2\kappa)=0.18$ nm of thickness. Graphene's carriers, however, have the large in-plane momentum of the K points, about 17 nm⁻¹ in wave number. If the barrier conserves it, $\kappa$ rises to about 18.5 nm⁻¹ and the window narrows to 0.07 nm. A 1 nm barrier would then attenuate by about $10^{16}$ instead of $2\times10^6$, so a contact inside the window would have to be much thinner than 1 nm. Either way, the barrier thickness must be controlled to a small fraction of a nanometre.

Several idealizations move these numbers little. Spreading the tunnel contacts over their 0.1 µm length, in a numerical two-spin resistor network, lowers the peak from 12.9 to 12.3 %. Thermal broadening at 300 K, with density, mobility and lifetime fixed, lengthens $l$ to 3.97 µm. At 1 µA, drift makes the decay lengths 3.98 and 3.67 µm, and a barrier voltage of order $R_bI=7.7$ mV puts roughly 0.1 MV/cm across a barrier about 1 nm thick, far below the several MV/cm, roughly, at which good oxides fail. The bare contact is more sensitive. Its current crowds towards the contact edge, over a distance much shorter than $l_F$, so spins also spread sideways in the metal and $R_F$ no longer scales as $1/A$. This raises $P$ above the value for uniform current, by an amount that (5) does not give. The crowding length of such an ideal contact, about $\rho_F/R_\square=0.08$ nm, is shorter than an interatomic distance and far shorter than the mean free path in graphene, about 58 nm. The diffusive model is therefore outside its range here. A real direct contact also has an interface resistance: the finite number of conducting modes in the graphene, about $4k_FW/\pi$, alone implies a resistance of order 0.1 kΩ, far above $R_F$. If that resistance were spin selective with $\gamma=0.1$, using it as $R_b$ in (5) would give $P\approx2\times10^{-3}$. Injection through a real direct contact can thus be much larger than the ideal value, though it remains weak.

The graphene inputs are ordinary for good room-temperature samples, whereas $\gamma=0.4$ is optimistic for many real barriers. A larger departure is geometric: in many devices the graphene continues beyond the contacts. A long arm on each side adds a spin load $R_N$ in parallel, so $Z_P=R_N/(1+\coth h)=0.55$ kΩ and $Z_{AP}=R_N/(1+\tanh h)=4.2$ kΩ. With $R_b$ held at 7.69 kΩ and $S=3.08$ kΩ, (6) gives $\Delta R=2S^2[1/(C+Z_P)-1/(C+Z_{AP})]\simeq0.7$ kΩ, and the ratio drops from 12.9 % to about 5 %. Re-optimizing recovers little: the best $R_b$ falls to about 2.75 kΩ and gives 6.4 %. For a short channel $Z_{AP}$ is now about $R_N$ instead of $2R_Nl/L$, so the upper edge of the window drops from $R_Nl/L$ to about $R_N$. The window (11) is thus a design rule for a channel that ends at its contacts; otherwise the graphene outside must be counted among the places where spin relaxes.

Numerical values quoted here were computed with a short program.
